# Apparent Schottky barrier of a truncated Gaussian barrier distribution: verification in Python

```python
"""
Result under test: patches with barriers B distributed as a Gaussian (mean, sigma)
cut off below a positive minimum 'low' conduct in parallel by thermionic emission.
With J0 = A* T^2 exp(-B_ap/kT) the apparent barrier is
  B_ap = mean - sigma^2/(2kT) - kT ln[erfc(u_T)/erfc(u_0)]
       = low + kT ln[erfcx(u_0)/erfcx(u_T)],
  u_0 = (low-mean)/(sigma sqrt2),  u_T = u_0 + sigma/(kT sqrt2),
and B_ap -> low as T -> 0.  Barriers are in eV, temperatures in K.
The definition side is direct quadrature of the average of exp(-B/kT).
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx

q, hbar, h, m0 = sc.e, sc.hbar, sc.h, sc.m_e
kB = sc.k / sc.e                       # eV/K
GL_X, GL_W = np.polynomial.legendre.leggauss(24)


def integrate(f, a, b, panels=80):
    """Composite Gauss-Legendre rule, panels refined towards a."""
    edges = a + (b - a) * (np.arange(panels + 1) / panels) ** 2
    half = 0.5 * np.diff(edges)[:, None]
    mid = 0.5 * (edges[1:] + edges[:-1])[:, None]
    return float(np.sum(half * GL_W * f(mid + half * GL_X)))


def scaled_average(T, dist, window=None, power=0):
    """Average of (B-low)^power exp(-(B-low)/kT), from the definition."""
    mean, sigma, low = dist
    top = max(mean, low) + 12 * sigma

    def gauss(b):
        return np.exp(-(b - mean) ** 2 / (2 * sigma ** 2))

    def weighted(b):
        return gauss(b) * (b - low) ** power * np.exp(-(b - low) / (kB * T))

    end = top if window is None else window
    return integrate(weighted, low, end) / integrate(gauss, low, top)


def barrier_definition(T, dist):
    return dist[2] - kB * T * np.log(scaled_average(T, dist))


def u_values(T, dist):
    mean, sigma, low = dist
    u0 = (low - mean) / (sigma * np.sqrt(2))
    return u0, u0 + sigma / (kB * T * np.sqrt(2))


def erf_correction(T, dist):
    u0, uT = u_values(T, dist)
    return float(-kB * T * (mp.log(mp.erfc(uT)) - mp.log(mp.erfc(u0))))


def barrier_untruncated(T, dist):
    return dist[0] - dist[1] ** 2 / (2 * kB * T)


def barrier_formula(T, dist):
    u0, uT = u_values(T, dist)
    return dist[2] + kB * T * np.log(erfcx(u0) / erfcx(uT))


def slope_formula(T, dist):
    mean, sigma, _ = dist
    uT = u_values(T, dist)[1]
    return mean - sigma**2 / (kB * T) + sigma * np.sqrt(2 / np.pi) / erfcx(uT)


# ---- closed forms against the definition, three distributions ----
example = (0.85, 0.07, 0.60)
mean, sigma, low = example
worst = 0.0
for dist in (example, (0.70, 0.10, 0.30), (0.60, 0.05, 0.65)):
    previous = dist[2]
    for T in (4.0, 20.0, 77.0, 150.0, 300.0, 600.0):
        direct = barrier_definition(T, dist)
        first_form = barrier_untruncated(T, dist) + erf_correction(T, dist)
        worst = max(worst, abs(direct - first_form),
                    abs(direct - barrier_formula(T, dist)))
        assert direct > previous       # above the minimum, rising with T
        previous = direct
        beta, step = 1 / (kB * T), 1e-4 / (kB * T)
        plus, minus = beta + step, beta - step
        slope = (plus * barrier_definition(1 / (kB * plus), dist)
                 - minus * barrier_definition(1 / (kB * minus), dist)) / (2 * step)
        assert abs(slope - slope_formula(T, dist)) < 1e-6
        weighted_mean = dist[2] + (scaled_average(T, dist, power=1)
                                   / scaled_average(T, dist))
        assert abs(slope - weighted_mean) < 1e-6
        assert slope < direct
assert worst < 1e-9

# ---- approach to the minimum on cooling ----
T_c = sigma ** 2 / (mean - low) / kB
density_norm = integrate(lambda b: np.exp(-(b - mean)**2 / (2 * sigma**2)),
                         low, mean + 12 * sigma)
density_low = np.exp(-(low - mean) ** 2 / (2 * sigma ** 2)) / density_norm
for T in (20.0, 5.0, 1.0):
    excess = (barrier_definition(T, example) - low) / (kB * T)
    x = T / T_c
    assert abs(excess + np.log(density_low * kB * T) + x) < x ** 2
    mean_excess = (scaled_average(T, example, power=1)
                   / scaled_average(T, example)) / (kB * T)
    assert abs(mean_excess - 1) < 1.5 * x
assert barrier_definition(0.1, example) - low < 2e-4

# ---- where the current flows, and failure of the untruncated formula ----
grid = np.linspace(low, 1.2, 60001)
for T in (300.0, 250.0, 200.0, 77.0):
    log_weight = -(grid - mean) ** 2 / (2 * sigma ** 2) - grid / (kB * T)
    peak = grid[np.argmax(log_weight)]
    assert abs(peak - max(low, mean - sigma ** 2 / (kB * T))) < 2e-5
z_nodes, z_weights = np.polynomial.hermite_e.hermegauss(100)
z_weights = z_weights / z_weights.sum()


def full_gaussian_barrier(T):
    total = np.sum(z_weights * np.exp(-sigma * z_nodes / (kB * T)))
    return mean - kB * T * np.log(total)


T_cross = brentq(lambda T: full_gaussian_barrier(T) - low, 85, 250)
assert abs(T_cross - T_c / 2) < 1e-3

# ---- finite number of patches: scatter of the total current ----
def relative_scatter(T, count):
    ratio = scaled_average(T / 2, example) / scaled_average(T, example) ** 2
    return np.sqrt((ratio - 1) / count)


rng = np.random.default_rng(7)
sample = rng.normal(mean, sigma, (2000, 2000))
bad = sample < low
while bad.any():
    sample[bad] = rng.normal(mean, sigma, int(bad.sum()))
    bad = sample < low
currents = np.exp(-(sample - low) / (kB * 300)).mean(axis=1)
assert abs(currents.mean() / scaled_average(300, example) - 1) < 0.05
# statistical tolerance: rare low barriers dominate the variance
assert abs(currents.std() / currents.mean()
           / relative_scatter(300, 2000) - 1) < 0.10

# ---- silicon (rough parameters) and the Richardson constant for (100) ----
m_long, m_trans, eps_r = 0.92, 0.19, 11.7
donors_cm3, donor_depth = 1e15, 0.045
donors, eps = donors_cm3 * 1e6, eps_r * sc.epsilon_0
A_free = 4 * np.pi * m0 * sc.k ** 2 * q / h ** 3
A_star = A_free * (2 * m_trans + 4 * np.sqrt(m_long * m_trans))
T_test = 300.0
gauss_int = quad(lambda t: np.exp(-t * t / 2), -12, 12)[0]
energy_int = quad(lambda t: np.exp(-t), 0, 50)[0] * sc.k * T_test
flux = 0.0
for valleys, mx, my in ((2, m_trans, m_trans), (4, m_trans, m_long)):
    px = np.sqrt(mx * m0 * sc.k * T_test) * gauss_int
    py = np.sqrt(my * m0 * sc.k * T_test) * gauss_int
    flux += valleys * 2 * q / h ** 3 * px * py * energy_int
assert abs(flux / (A_star * T_test ** 2) - 1) < 1e-8
A_cm = A_star * 1e-4


def band_states(T):
    return (12 * (2 * np.pi * m0 * sc.k * T / h ** 2) ** 1.5
            * np.sqrt(m_long * m_trans ** 2))


def fermi_depth(T):
    """Conduction-band edge minus Fermi level in the neutral bulk, eV."""
    def charge(z):
        ionised = donors / (1 + 2 * np.exp((donor_depth - z) / (kB * T)))
        return band_states(T) * np.exp(-z / (kB * T)) - ionised
    return brentq(charge, 0.0, 0.6, xtol=1e-13)


def width(bending):
    return np.sqrt(2 * eps * bending / (q * donors))


# ---- image-force lowering ----
def image_lowering(bending):
    field = 2 * bending / width(bending)
    return np.sqrt(q * field / (4 * np.pi * eps))


T_cold = 77.0
bend_hot = mean - fermi_depth(300.0)
bend_cold = mean - fermi_depth(T_cold)
field_cold = 2 * bend_cold / width(bend_cold)
image = minimize_scalar(
    lambda x: q / (16 * np.pi * eps * x * 1e-9) + field_cold * x * 1e-9,
    bounds=(0.5, 200), method="bounded", options={"xatol": 1e-8})
assert abs(image.fun - image_lowering(bend_cold)) < 1e-8

# ---- thermally assisted tunnelling through the parabolic barrier ----
E00 = hbar / 2 * np.sqrt(donors / (m_trans * m0 * eps))   # eV


def tunnel_lowering(T, bending):
    return bending * (1 - kB * T / E00 * np.tanh(E00 / (kB * T)))


for T in (77.0, 10.0):
    prefactor = (2 * np.sqrt(2 * m_trans * m0 * q * bend_cold)
                 * width(bend_cold) / hbar)

    def exponent(e):
        action = quad(lambda s: np.sqrt(max(s * s - e, 0.0)), np.sqrt(e), 1)[0]
        return e * bend_cold / (kB * T) + prefactor * action

    best = minimize_scalar(exponent, bounds=(0.3, 1.0), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(bend_cold - kB * T * best.fun
               - tunnel_lowering(T, bend_cold)) < 2e-6

# ---- pinch-off of a low patch at the forward bias of a cold measurement ----
J_meas = 1e-6                                            # A/cm2
B_cold, B_hot = barrier_formula(T_cold, example), barrier_formula(300.0, example)
V_meas = B_cold - kB * T_cold * np.log(A_cm * T_cold ** 2 / J_meas)
bend_meas = mean - V_meas - fermi_depth(T_cold)
bend_low = low - V_meas - fermi_depth(T_cold)
assert V_meas > 0 and bend_low > 0
W_meas = width(bend_meas)
R_pinch = (mean - low) * W_meas / (2 * bend_meas)
R_patch = 1e-6


def top_position(R):
    z = np.linspace(0, W_meas, 20001)
    profile = (bend_meas * (1 - z / W_meas) ** 2
               - (mean - low) * (1 - z / np.sqrt(z * z + R * R)))
    return int(np.argmax(profile))


assert top_position(0.9 * R_pinch) > 0
assert top_position(1.1 * R_pinch) == 0 and top_position(R_patch) == 0

# ---- further sizes for the example ----
area_mm2 = 1.0
count = area_mm2 * 1e-6 / (np.pi * R_patch ** 2)
T_one = 1 / (count * density_low * kB)
gap_coeff, gap_offset = 4.73e-4, 636.0                    # rough, silicon


def gap_drop(T):
    return gap_coeff * T ** 2 / (T + gap_offset)


gap_shift = gap_drop(300.0) - gap_drop(T_cold)
edge = low + 3 * kB * T_cold
current_share = (scaled_average(T_cold, example, window=edge)
                 / scaled_average(T_cold, example))
area_share = integrate(lambda b: np.exp(-(b - mean)**2 / (2 * sigma**2)),
                       low, edge) / density_norm
n_cold = band_states(T_cold) * np.exp(-fermi_depth(T_cold) / (kB * T_cold))

print(f"mean barrier {mean:.2f} eV, sigma {sigma:.2f} eV, minimum {low:.2f} eV")
print(f"largest formula-quadrature difference: {worst:.1e} eV")
print(f"u_0 = {u_values(300., example)[0]:.4f} (no unit)")
print(f"density at the minimum P(low) = {density_low:.5f} per eV")
print(f"crossover T_c = {T_c:.1f} K, k T_c = {kB*T_c*1e3:.2f} meV")
print(f"untruncated barrier crosses the minimum at {T_cross:.1f} K")
print("columns: T (K), kT (meV), u_T, then in eV: untruncated barrier,")
print("  erfc correction, apparent barrier, Arrhenius slope energy")
for T in (300.0, 200.0, 150.0, 100.0, 77.0, 20.0, 4.0):
    print(f"{T:5.0f} {kB*T*1e3:8.3f} {u_values(T, example)[1]:8.3f} "
          f"{barrier_untruncated(T, example):8.4f} "
          f"{erf_correction(T, example):8.4f} "
          f"{barrier_formula(T, example):8.4f} {slope_formula(T, example):8.4f}")
leading = low - kB * T_cold * np.log(density_low * kB * T_cold)
print(f"77 K, leading low-T formula: {leading:.4f} eV")
print(f"77 K, same with the T/T_c term: {leading-kB*T_cold*T_cold/T_c:.4f} eV")
print(f"apparent barrier drop 300 K to 77 K: {(B_hot-B_cold)*1e3:.1f} meV")
print(f"Richardson constant from masses: {A_cm:.1f} A/(cm2 K2)")
for T in (300.0, T_cold):
    B = barrier_formula(T, example)
    J0 = A_cm * T ** 2 * np.exp(-B / (kB * T))
    A_app = A_cm * np.exp((slope_formula(T, example) - B) / (kB * T))
    print(f"{T:.0f} K: J0 = {J0:.3e} A/cm2, tangent intercept A = "
          f"{A_app:.3e} A/(cm2 K2)")
over = (B_cold - barrier_untruncated(T_cold, example)) / (kB * T_cold)
print(f"77 K: untruncated current too large by 10^{over/np.log(10):.1f}")
print(f"77 K: barriers within 3kT of minimum: area share {area_share:.2e}, "
      f"current share {current_share:.3f}")
print(f"silicon inputs (rough): masses {m_long}, {m_trans} m0; eps_r {eps_r}")
print(f"donors {donors_cm3:.0e} cm-3, donor depth {donor_depth*1e3:.0f} meV")
print(f"gap change 300 K to 77 K: {gap_shift*1e3:.1f} meV")
print(f"image lowering: {image_lowering(bend_hot)*1e3:.1f} meV at 300 K, "
      f"{image_lowering(bend_cold)*1e3:.1f} meV at 77 K")
print(f"tunnelling energy E00 = {E00*1e3:.3f} meV, equals kT at {E00/kB:.1f} K")
print(f"least-exponent part of tunnelling lowering, without the energy integral, at 77 K: {tunnel_lowering(77., bend_cold)*1e3:.2f} meV")
print(f"factor 2 in A* at 77 K: {kB*T_cold*np.log(2)*1e3:.2f} meV")
print(f"77 K: ionised donor fraction {n_cold/donors:.3f}, "
      f"n/Nc = {n_cold/band_states(T_cold):.1e}")
print(f"77 K, {J_meas:.0e} A/cm2: forward bias {V_meas:.3f} V")
print(f"  band bending: mean patch {bend_meas:.3f} eV, lowest {bend_low:.3f} eV")
print(f"  depletion width {W_meas*1e6:.2f} um, pinch-off radius {R_pinch*1e6:.2f} um")
print(f"area {area_mm2:.0f} mm2, patch radius {R_patch*1e6:.0f} um: "
      f"{count:.2e} patches")
scatter = relative_scatter(T_cold, count)
print(f"77 K: current scatter {scatter*100:.1f} %, "
      f"barrier scatter {kB*T_cold*scatter*1e3:.2f} meV")
print(f"one patch expected within kT of minimum at {T_one:.1f} K")
print("done: every assertion held")
```

Printed output:

```
mean barrier 0.85 eV, sigma 0.07 eV, minimum 0.60 eV
largest formula-quadrature difference: 5.8e-15 eV
u_0 = -2.5254 (no unit)
density at the minimum P(low) = 0.00969 per eV
crossover T_c = 227.4 K, k T_c = 19.60 meV
untruncated barrier crosses the minimum at 113.7 K
columns: T (K), kT (meV), u_T, then in eV: untruncated barrier,
  erfc correction, apparent barrier, Arrhenius slope energy
  300   25.852   -0.611   0.7552   0.0056   0.7608   0.6843
  200   17.235    0.347   0.7078   0.0201   0.7279   0.6451
  150   12.926    1.304   0.6605   0.0443   0.7047   0.6274
  100    8.617    3.219   0.5657   0.1106   0.6763   0.6142
   77    6.635    4.934   0.4808   0.1807   0.6614   0.6097
   20    1.723   26.194  -0.5716   1.1904   0.6188   0.6019
    4    0.345  141.073  -6.2578   6.8621   0.6043   0.6004
77 K, leading low-T formula: 0.6640 eV
77 K, same with the T/T_c term: 0.6618 eV
apparent barrier drop 300 K to 77 K: 99.4 meV
Richardson constant from masses: 246.6 A/(cm2 K2)
300 K: J0 = 3.677e-06 A/cm2, tangent intercept A = 1.280e+01 A/(cm2 K2)
77 K: J0 = 7.465e-38 A/cm2, tangent intercept A = 1.007e-01 A/(cm2 K2)
77 K: untruncated current too large by 10^11.8
77 K: barriers within 3kT of minimum: area share 3.29e-04, current share 0.873
silicon inputs (rough): masses 0.92, 0.19 m0; eps_r 11.7
donors 1e+15 cm-3, donor depth 45 meV
gap change 300 K to 77 K: 41.5 meV
image lowering: 12.9 meV at 300 K, 13.9 meV at 77 K
tunnelling energy E00 = 0.394 meV, equals kT at 4.6 K
least-exponent part of tunnelling lowering, without the energy integral, at 77 K: 0.93 meV
factor 2 in A* at 77 K: 4.60 meV
77 K: ionised donor fraction 0.734, n/Nc = 2.1e-04
77 K, 1e-06 A/cm2: forward bias 0.476 V
  band bending: mean patch 0.318 eV, lowest 0.068 eV
  depletion width 0.64 um, pinch-off radius 0.25 um
area 1 mm2, patch radius 1 um: 3.18e+05 patches
77 K: current scatter 11.5 %, barrier scatter 0.77 meV
one patch expected within kT of minimum at 3.8 K
done: every assertion held
```
